**Oxygen window for scavenging silica through hafnia**

The program tests the condition $\mu_H<\mu_g<\mu_S$, where $\mu_g$ is the oxygen chemical potential of the gate, $\mu_S=G_S/2$ is the silica edge and $\mu_H$ is the edge at which hafnia turns into oxygen-bearing hafnium metal. $G_S$ and $G_H$ are the formation free energies of $\mathrm{SiO_2}$ and $\mathrm{HfO_2}$, and $\mu_H$ exceeds $G_H/2$ by half the area under the oxygen uptake curve of hafnium. Linear programming over competing phases locates the silica, hafnia, silicide and silicate edges, and the program asserts that they agree with the derived formulas. Further assertions cover the area law by quadrature, the site occupations by enumeration, the potential profile in hafnia by shooting, and the oxygen balance by a grid minimization of the total free energy. For round model parameters at 1000 K the window runs from −4.93 to −3.50 eV, and the silicide edge on bare silicon lies at −4.0 eV. The oxygen balance leaves out silicide and silicate. If no silicate forms, a moderate gate removes 12 or all 20 silica units per nm², depending on its number of oxygen sites; silicate formation would stop the smaller gate at −3.6 eV, after about 5.5 units. A strong gate reduces no hafnia to metal in equilibrium with silica present, but reduces about 16.6 units per nm² when it equilibrates with hafnia alone.

## Numerical check

```python
"""Oxygen window for scavenging SiO2 through HfO2 without forming Hf metal.

Result under test: mu_hafnia < mu_gate < mu_silica, with
  mu_silica = G_SILICA/2
  mu_hafnia = G_HAFNIA/2 + (1/2) * area under the oxygen isotherm of Hf metal.
mu is the oxygen chemical potential per atom relative to half an O2 molecule
at 1 bar. G_... are free energies per formula unit in eV at temperature T.
Hf metal has SITES oxygen sites per Hf atom, each of energy E_SITE.
The gate has independent oxygen sites of energy eps and occupation y.
All material parameters are round model values, not measured data.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, linprog
from scipy.special import expit, xlogy

T = 1000.0
KT = const.k * T / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]
G_SILICA, G_HAFNIA = -7.0, -10.0
G_SILICIDE, G_MIX = -2.0, -0.2
SITES, E_SITE = 0.25, -5.5
E_VACANCY = 6.0            # neutral vacancy free energy at mu = 0
EPS_GATE, EPS_STRONG = -3.5, -5.3
Y_START = 0.02
SILICA, HAFNIA = 20.0, 20.0      # formula units per nm^2
N_SMALL, N_LARGE, N_STRONG = 50.0, 200.0, 30.0   # gate sites per nm^2


def site_free_energy(y, energy):
    """Free energy per site at occupation y, with ideal mixing."""
    return energy * y + KT * (xlogy(y, y) + xlogy(1 - y, 1 - y))


def metal_omega(mu):
    """Grand potential per Hf atom of metal with dissolved oxygen."""
    return -SITES * KT * np.logaddexp(0.0, (mu - E_SITE) / KT)


def loading(mu, eps):
    return expit((mu - eps) / KT)


def gate_mu(y, eps):
    return eps + KT * np.log(y / (1 - y))


# Derived edges
mu_silica = G_SILICA / 2
mu_pure = G_HAFNIA / 2
mu_hafnia = brentq(lambda m: G_HAFNIA - 2 * m - metal_omega(m), -8, -1,
                   xtol=1e-13)
x_metal = SITES * loading(mu_hafnia, E_SITE)
mu_silicide = (G_HAFNIA - G_SILICIDE) / 2
mu_silicate = (G_SILICA + G_MIX) / 2


# Edges from minimization over competing phases at fixed mu
def stability_edge(phases, hf, si, watched):
    """Lowest mu at which the watched phase is in the stable assemblage."""
    table = np.array(phases, dtype=float)   # columns: Hf, Si, O, free energy
    low, high = -8.0, -1.0
    for _ in range(32):
        mu = (low + high) / 2
        best = linprog(table[:, 3] - mu * table[:, 2],
                       A_eq=table[:, :2].T, b_eq=[hf, si])
        assert best.success
        if best.x[watched] > 0.5:
            high = mu
        else:
            low = mu
    return (low + high) / 2


silicon = (0, 1, 0, 0.0)
hafnium = (1, 0, 0, 0.0)
silica = (0, 1, 2, G_SILICA)
hafnia = (1, 0, 2, G_HAFNIA)
silicide = (1, 2, 0, G_SILICIDE)
silicate = (1, 1, 4, G_SILICA + G_HAFNIA + G_MIX)
solutions = [(1, 0, SITES * f, SITES * site_free_energy(f, E_SITE))
             for f in np.linspace(0, 1, 2001)]
lp_silica = stability_edge([silica, silicon], 0, 1, 0)
lp_pure = stability_edge([hafnia, hafnium], 1, 0, 0)
lp_hafnia = stability_edge([hafnia] + solutions, 1, 0, 0)
base = [hafnia, hafnium, silicon, silica, silicide]
lp_silicide = stability_edge(base + solutions, 1, 5, 0)
lp_silicate = stability_edge([silicate] + base + solutions, 1, 1, 0)
for found, formula in ((lp_silica, mu_silica), (lp_pure, mu_pure),
                       (lp_hafnia, mu_hafnia), (lp_silicide, mu_silicide),
                       (lp_silicate, mu_silicate)):
    assert abs(found - formula) < 1e-5, (found, formula)

# Area law: integrate the isotherm; below the cut-off it is negligible
area = quad(lambda m: SITES * loading(m, E_SITE), E_SITE - 40 * KT,
            lp_hafnia, points=[E_SITE], epsabs=1e-11)[0]
assert abs(lp_hafnia - G_HAFNIA / 2 - area / 2) < 1e-5
open_condition = G_HAFNIA - G_SILICA - metal_omega(mu_silica)
assert (open_condition < 0) == (lp_hafnia < lp_silica)

# Gas scale: integrate the ideal-gas volume per molecule over pressure
p_test = 1e-3
mu_gas = 0.5 * quad(lambda p: KT / p, 1.0, p_test, epsabs=1e-11)[0]
assert abs(np.exp(2 * mu_gas / KT) / p_test - 1) < 1e-7


# Isotherm and vacancy law by enumeration of all site occupations
def mean_filled_and_empty(mu, energy, size=8):
    total = filled = empty = 0.0
    for state in product((0, 1), repeat=size):
        missing = size - sum(state)
        weight = np.exp(missing * (energy - mu) / KT)
        total += weight
        filled += weight * (size - missing)
        empty += weight * missing
    return filled / total / size, empty / total / size


mu_start = gate_mu(Y_START, EPS_GATE)
assert abs(mean_filled_and_empty(mu_start, EPS_GATE)[0] - Y_START) < 1e-10
vac_silica = np.exp(-(E_VACANCY + mu_silica) / KT)
vac_gate = np.exp(-(E_VACANCY + mu_start) / KT)
for mu, fraction in ((mu_silica, vac_silica), (mu_start, vac_gate)):
    counted = mean_filled_and_empty(mu, -E_VACANCY)[1]
    assert abs(counted / fraction - 1) < 1e-6

# Depth profile in hafnia: shooting for a flux with L ~ exp(-mu/KT)
drop = (mu_start - mu_silica) / KT


def integrate_profile(flux):
    return solve_ivp(lambda z, u: -flux * np.exp(u), (0, 1), [0.0],
                     t_eval=np.linspace(0, 1, 11), rtol=1e-9, atol=1e-11)


flux = brentq(lambda j: integrate_profile(j).y[0, -1] - drop, 1.0, 1e3)
shot = integrate_profile(flux)
profile = mu_silica - KT * np.log((1 - shot.t) + shot.t * np.exp(-drop))
assert np.max(np.abs(mu_silica + KT * shot.y[0] - profile)) < 1e-6
assert np.all(np.diff(shot.y[0]) < 0)
mu_middle = profile[5]


# Closed stack: brute-force minimum of the total free energy,
# leaving out silicide, silicate and hafnia vacancies
def closed_minimum(eps, sites, silica_amount):
    """Reduced silica and reduced hafnia, per nm^2, at the free-energy minimum."""
    s = np.linspace(0, silica_amount, 201 if silica_amount else 1)
    h = np.linspace(0, HAFNIA, 201)
    f = np.linspace(0, 1, 41)
    S, H, F = np.meshgrid(s, h, f, indexing="ij")
    y = Y_START + (2 * S + H * (2 - SITES * F)) / sites
    allowed = y <= 1 + 1e-12
    y = np.clip(y, 0, 1)
    energy = (-S * G_SILICA
              + H * (SITES * site_free_energy(F, E_SITE) - G_HAFNIA)
              + sites * site_free_energy(y, eps))
    energy[~allowed] = np.inf
    i, j, _ = np.unravel_index(np.argmin(energy), energy.shape)
    return s[i], h[j]


y_silica = loading(mu_silica, EPS_GATE)
y_hafnia = loading(mu_hafnia, EPS_GATE)
y_silicide = loading(mu_silicide, EPS_GATE)


def removed_silica(eps, sites):
    return min(SILICA, sites * (loading(mu_silica, eps) - Y_START) / 2)


removed_small = removed_silica(EPS_GATE, N_SMALL)
removed_large = removed_silica(EPS_GATE, N_LARGE)
removed_strong = removed_silica(EPS_STRONG, N_STRONG)
closed_results = []
for eps, sites, expected in ((EPS_GATE, N_SMALL, removed_small),
                             (EPS_GATE, N_LARGE, removed_large),
                             (EPS_STRONG, N_STRONG, removed_strong)):
    s_min, h_min = closed_minimum(eps, sites, SILICA)
    closed_results.append((s_min, h_min))
    # the amount grid has a spacing of 0.1 per nm^2
    assert abs(s_min - expected) < 0.15 and h_min == 0.0

n_needed = 2 * SILICA / (y_silica - Y_START)
y_final = Y_START + 2 * SILICA / N_LARGE
mu_final = gate_mu(y_final, EPS_GATE)
assert N_SMALL < n_needed < N_LARGE
assert mu_hafnia < mu_start < mu_silica and mu_final > mu_silicide

# Strong gate in contact with hafnia alone
y_strong = loading(mu_hafnia, EPS_STRONG)
lost_strong = N_STRONG * (y_strong - Y_START) / (2 - x_metal)
lost_grid = closed_minimum(EPS_STRONG, N_STRONG, 0.0)[1]
assert abs(lost_grid - lost_strong) < 0.25   # two grid spacings plus rounding
mu_strong = gate_mu(Y_START, EPS_STRONG)
assert mu_strong < mu_hafnia
lost_clean = N_LARGE * y_hafnia / (2 - x_metal)


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("temperature", T, "K", ".0f")
show("kT", KT, "eV", ".5f")
show("formation free energy SiO2", G_SILICA, "eV", ".1f")
show("formation free energy HfO2", G_HAFNIA, "eV", ".1f")
show("formation free energy HfSi2", G_SILICIDE, "eV", ".1f")
show("silicate mixing free energy", G_MIX, "eV", ".1f")
show("oxygen sites per Hf in metal", SITES, "", ".2f")
show("oxygen site energy in Hf", E_SITE, "eV", ".1f")
show("upper edge mu_S", mu_silica, "eV")
show("upper edge mu_S", mu_silica / HARTREE, "hartree", ".5f")
show("lower edge, oxygen-free Hf", mu_pure, "eV")
show("lower edge mu_H*", mu_hafnia, "eV")
show("lower edge mu_H*", mu_hafnia / HARTREE, "hartree", ".5f")
show("lower edge from phase minimization", lp_hafnia, "eV")
show("area under Hf isotherm", area, "eV")
show("dissolved O per Hf at lower edge", x_metal)
show("window width", mu_silica - mu_hafnia, "eV")
show("window-opening test (negative = open)", open_condition, "eV")
show("log10(p_O2/bar) at upper edge", 2*mu_silica/KT/np.log(10), "", ".2f")
show("log10(p_O2/bar) at lower edge", 2*mu_hafnia/KT/np.log(10), "", ".2f")
show("silicide edge on bare Si", mu_silicide, "eV")
show("upper edge if silicate formed", mu_silicate, "eV")
show("moderate gate site energy", EPS_GATE, "eV", ".1f")
show("initial gate loading", Y_START, "", ".2f")
show("initial moderate-gate mu", mu_start, "eV")
show("gate loading at lower edge", y_hafnia, "", ".3e")
show("gate loading at silicide edge", y_silicide, "", ".3e")
show("gate loading at upper edge", y_silica)
show("mu halfway through hafnia", mu_middle, "eV")
show("vacancy free energy at mu=0", E_VACANCY, "eV", ".1f")
show("vacancy fraction, silica side", vac_silica, "", ".3e")
show("vacancy fraction, gate side", vac_gate, "", ".3e")
show("initial silica amount", SILICA, "per nm^2", ".1f")
show("available hafnia amount", HAFNIA, "per nm^2", ".1f")
show("gate sites needed for full removal", n_needed, "per nm^2", ".2f")
show("small gate sites", N_SMALL, "per nm^2", ".0f")
show("silica removed by small gate", removed_small, "per nm^2", ".2f")
show("same from closed minimum", closed_results[0][0], "per nm^2", ".2f")
show("large gate sites", N_LARGE, "per nm^2", ".0f")
show("silica removed by large gate", removed_large, "per nm^2", ".2f")
show("final large-gate loading", y_final)
show("final large-gate mu", mu_final, "eV")
show("hafnia lost to clean large gate if vacancies are ignored", lost_clean, "per nm^2", ".3e")
show("strong gate site energy", EPS_STRONG, "eV", ".1f")
show("strong gate sites", N_STRONG, "per nm^2", ".0f")
show("initial strong-gate mu", mu_strong, "eV")
show("strong-gate loading at lower edge", y_strong)
show("strong gate: silica removed, closed", removed_strong, "per nm^2", ".2f")
show("strong gate: hafnia reduced, closed", closed_results[2][1],
     "per nm^2", ".2f")
show("strong gate: hafnia reduced, no silica", lost_strong,
     "per nm^2", ".2f")
show("same from closed minimum, no silica", lost_grid, "per nm^2", ".2f")
print("all tests passed")
```

Running it gives:

```
temperature: 1000 K
kT: 0.08617 eV
formation free energy SiO2: -7.0 eV
formation free energy HfO2: -10.0 eV
formation free energy HfSi2: -2.0 eV
silicate mixing free energy: -0.2 eV
oxygen sites per Hf in metal: 0.25
oxygen site energy in Hf: -5.5 eV
upper edge mu_S: -3.5000 eV
upper edge mu_S: -0.12862 hartree
lower edge, oxygen-free Hf: -5.0000 eV
lower edge mu_H*: -4.9286 eV
lower edge mu_H*: -0.18112 hartree
lower edge from phase minimization: -4.9286 eV
area under Hf isotherm: 0.1429 eV
dissolved O per Hf at lower edge: 0.2497
window width: 1.4286 eV
window-opening test (negative = open): -2.5000 eV
log10(p_O2/bar) at upper edge: -35.28
log10(p_O2/bar) at lower edge: -49.68
silicide edge on bare Si: -4.0000 eV
upper edge if silicate formed: -3.6000 eV
moderate gate site energy: -3.5 eV
initial gate loading: 0.02
initial moderate-gate mu: -3.8354 eV
gate loading at lower edge: 6.315e-08
gate loading at silicide edge: 3.012e-03
gate loading at upper edge: 0.5000
mu halfway through hafnia: -3.7774 eV
vacancy free energy at mu=0: 6.0 eV
vacancy fraction, silica side: 2.515e-13
vacancy fraction, gate side: 1.232e-11
initial silica amount: 20.0 per nm^2
available hafnia amount: 20.0 per nm^2
gate sites needed for full removal: 83.33 per nm^2
small gate sites: 50 per nm^2
silica removed by small gate: 12.00 per nm^2
same from closed minimum: 12.00 per nm^2
large gate sites: 200 per nm^2
silica removed by large gate: 20.00 per nm^2
final large-gate loading: 0.2200
final large-gate mu: -3.6091 eV
hafnia lost to clean large gate if vacancies are ignored: 7.216e-06 per nm^2
strong gate site energy: -5.3 eV
strong gate sites: 30 per nm^2
initial strong-gate mu: -5.6354 eV
strong-gate loading at lower edge: 0.9868
strong gate: silica removed, closed: 14.70 per nm^2
strong gate: hafnia reduced, closed: 0.00 per nm^2
strong gate: hafnia reduced, no silica: 16.57 per nm^2
same from closed minimum, no silica: 16.60 per nm^2
all tests passed
```
